## Unequal heating of the two electrodes of an atomic-scale junction

An atomic-scale conductor, such as a single defect level in a thin gate oxide, joins two metal electrodes. The electrons cross it without losing energy, so the electrical power $IV$ is dissipated in the electrodes. This section derives how the two electrodes share it.

### Premises and conventions

1. Electrons cross coherently and elastically, with transmission $\tau(E)$ per spin. The function $\tau$ is continuous, lies between 0 and 1, and does not depend on the bias.
2. The left (L) and right (R) electrodes are held at the same temperature $T$. Carriers relax inside the electrode they enter or leave.
3. The bias is applied symmetrically about the equilibrium electrochemical potential $\mu$:
$$\mu_L=\mu+\tfrac12 eV,\qquad \mu_R=\mu-\tfrac12 eV,\qquad e>0 .$$

For $V>0$ electrons flow from L to R. The current $I$ is counted positive in that case. Energies are measured from $\mu$ as $\varepsilon=E-\mu$, and $f(\varepsilon)=1/(e^{\varepsilon/k_BT}+1)$. The difference of the two occupations is
$$W(\varepsilon,V)=f(\varepsilon-\tfrac12 eV)-f(\varepsilon+\tfrac12 eV).$$

### Heat per transferred electron

For an electrode at fixed volume, $T\,d\mathcal S=dU-\mu_{\rm el}\,dN$, where $\mathcal S$ is its entropy and $\mu_{\rm el}$ its electrochemical potential. An electron leaving L at energy $E$ gives $dU=-E$ and $dN=-1$, hence a heat $\mu_L-E$ in L. Its arrival in R gives $dU=E$ and $dN=1$, hence a heat $E-\mu_R$ in R. The external circuit restores the electron numbers reversibly at $\mu_L$ and $\mu_R$, which adds no heat.

The Landauer formula gives the net rate of transfer from L to R in the interval $dE$ as $(2/h)\,\tau W\,dE$, with the factor 2 for spin. Therefore
$$Q_L=\frac2h\int(\mu_L-E)\,\tau W\,dE,\qquad Q_R=\frac2h\int(E-\mu_R)\,\tau W\,dE,\qquad I=\frac{2e}{h}\int\tau W\,dE .$$

A positive $Q$ is heat deposited in the electrode. Adding the first two expressions gives $Q_L+Q_R=(\mu_L-\mu_R)I/e=IV$, as energy conservation requires.

### Separation into even and odd parts

Since $\mu_L-E=\tfrac12eV-\varepsilon$ and $E-\mu_R=\tfrac12eV+\varepsilon$,
$$Q_L=\tfrac12IV-A,\qquad Q_R=\tfrac12IV+A,\qquad A(V)=\frac2h\int\varepsilon\,\tau W\,d\varepsilon .$$

The definition of $W$ gives $W(\varepsilon,-V)=-W(\varepsilon,V)$. Both $I$ and $A$ are therefore odd in $V$, while $IV$ is even. It follows that
$$Q_L(-V)=Q_R(V),\qquad Q_L(V)+Q_L(-V)=IV,\qquad Q_L(V)-Q_L(-V)=-2A(V).$$

These relations hold at any bias under the three premises. Reversing the bias exchanges the heating of the electrodes.

### Low bias

Expanding $W$ in $V$, the even powers cancel:
$$W=eV\left(-\frac{\partial f}{\partial\varepsilon}\right)+O(V^3).$$

For $|eV|\le k_BT$ the third derivative of $f$ that controls the remainder is bounded by a constant times $e^{-|\varepsilon|/k_BT}$. The remainder thus stays of order $V^3$ after integration with $\tau$ or $\varepsilon\tau$. With
$$K_n=\int\varepsilon^n\,\tau\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon$$
the current and the odd part become
$$I=GV+O(V^3),\qquad G=\frac{2e^2}{h}K_0,\qquad A=\frac{2e}{h}K_1V+O(V^3).$$

The integral $K_1$ also fixes the thermopower. Let L be warmer than R by a small $\Delta T$. Because $\partial f/\partial T=(\varepsilon/T)(-\partial f/\partial\varepsilon)$, the electron flow to first order is
$$\frac2h\left[K_0(\mu_L-\mu_R)+K_1\frac{\Delta T}{T}\right].$$

At open circuit it vanishes, so $\mu_L-\mu_R=-K_1\Delta T/(K_0T)$. The voltage $\phi$ read by a voltmeter obeys $\mu_L-\mu_R=-e(\phi_L-\phi_R)$. With the convention $S=-(\phi_L-\phi_R)/\Delta T$,
$$S=-\frac{K_1}{eTK_0}.$$

Substituting $K_1=-eTSK_0$ gives $A=-GTSV+O(V^3)$, and hence
$$\boxed{Q_L(V)=\tfrac12GV^2+GTSV+O(V^3),\qquad Q_R(V)=\tfrac12GV^2-GTSV+O(V^3)}$$

For either electrode, the sum and difference under bias reversal are
$$Q(V)+Q(-V)=GV^2+O(V^4),\qquad |Q(V)-Q(-V)|=2GT|SV|+O(|V|^3).$$

The term $\tfrac12GV^2$ is Joule heat, shared equally. The term linear in $V$ is Peltier heat, which is moved from one electrode to the other. If $S\neq0$, the linear term dominates as $V\to0$, and one electrode then absorbs heat.

### When is the sharing equal?

To first order in $V$, the sharing is equal if and only if $S=0$, that is $K_1=0$. A transmission symmetric about $\mu$ satisfies this, because the integrand of $K_1$ is then odd. It also gives equal sharing at every bias: $W$ is even in $\varepsilon$, since $f(-\varepsilon)=1-f(\varepsilon)$, so $A=0$.

For the converse, suppose that the sharing is equal at every bias. Set $x=\varepsilon/k_BT$, $v=eV/k_BT$ and
$$k(x)=\frac{1}{4\cosh^2(x/2)},$$
which is $-\partial f/\partial x$. Let $\tau_o$ be the odd part of $\tau$ about $\mu$. It alone contributes to $A$. Differentiating $A$ with respect to $v$, and using that $x\tau_o$ and $k$ are even, gives
$$\frac{dA}{dv}=\frac{2(k_BT)^2}{h}\int x\,\tau_o(x)\,k(x-\tfrac12v)\,dx .$$

If $A=0$ for all $V$, this convolution vanishes for all $v$. The Fourier transform of $k$ follows from a contour around the strip $0\le\mathrm{Im}\,x\le2\pi$. There $k(x+2\pi i)=k(x)$, and $e^{isx}k(x)$ has residue $-is\,e^{-\pi s}$ at $x=i\pi$. Hence $(1-e^{-2\pi s})\hat k(s)=2\pi s\,e^{-\pi s}$, or
$$\hat k(s)=\int k(x)\cos(sx)\,dx=\frac{\pi s}{\sinh\pi s},\qquad \hat k(0)=1 .$$

This has no real zero. The function $x\tau_o$ grows at most linearly, so it has a Fourier transform as a tempered distribution. The product of that transform with $\hat k$ is zero, so the transform itself is zero. By continuity $\tau_o=0$. Equal sharing at every bias thus requires a transmission symmetric about $\mu$.

Equality to first order in $V$ does not require this symmetry. Define $m_s=\int x\sin(sx)\,k(x)\,dx=-\hat k'(s)$, so that $m_1=$ 0.586 and $m_2=$ 0.0620. The transmission
$$\tau=\tfrac12+\tfrac14\left(m_2\sin x-m_1\sin2x\right)$$
lies between 0 and 1 and is not symmetric. It has $K_1=\tfrac14k_BT(m_2m_1-m_1m_2)=0$, and therefore $S=0$.

### Illustration: a defect level in a gate oxide

Consider a model gate oxide with one defect level between two metal electrodes. The level is assumed to lie $\Delta=$ 1 eV above $\mu$ and to couple equally to both electrodes, with an assumed total width $\Gamma=$ 0.2 eV. For energy-independent couplings the Breit–Wigner formula gives
$$\tau(\varepsilon)=\frac{(\Gamma/2)^2}{(\varepsilon-\Delta)^2+(\Gamma/2)^2}.$$

With the symmetric bias the level is taken to stay fixed relative to $\mu$, as premise 1 requires.

The sign of $S$ follows by folding the integral onto positive energies:
$$K_1=\int_0^\infty\varepsilon\,[\tau(\varepsilon)-\tau(-\varepsilon)]\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon .$$

For $\varepsilon>0$ and $\Delta>0$, $|\varepsilon-\Delta|<\varepsilon+\Delta$, so the bracket is positive. Hence $K_1>0$ and $S<0$. For $V>0$ the heating is weaker in L, which emits the electrons, and stronger in R, which receives them.

At $T=$ 300 K, numerical integration gives
$$K_0=\frac{G}{2e^2/h}=$$
0.00997, together with $S=$ −1.47 × 10⁻⁵ V/K and $T|S|=$ 4.41 mV. At $V=$ 20 mV the powers are as follows.

| Quantity | Low-bias formula (pW) | Full Landauer integral (pW) |
|---|---:|---:|
| $Q_L(V)$ | 86.4 | 85.4 |
| $Q_R(V)=Q_L(-V)$ | 222 | 224 |
| $Q_L(V)+Q_L(-V)$ | 309 | 309 |
| $\lvert Q_L(V)-Q_L(-V)\rvert$ | 136 | 138 |

At $V=$ 20 mV the receiving electrode takes up more than twice the heat of the emitting one. The low-bias values of $Q_L$ and $Q_R$ agree with the full integrals to within 2 percent.

The low-bias formula makes $Q_L$ negative for $0<V<2T|S|$, which here means below 8.81 mV. The chosen bias lies above this value, so both electrodes are heated. Reversing the bias exchanges the two powers and leaves their sum unchanged.